The parabolic valley behind the thermal-velocity mass

An electron wanders through a crystal until a defect captures it. If the capture cross section σ depends neither on the electron's energy nor on its direction of motion, and the defect is at rest, the capture coefficient is c = σ v̄, where v̄ is the mean of the speed |v|. This guide derives v̄ for a prolate valley, finds the place where the derivation needs a parabolic band, and works out what changes when the band is allowed to bend. Cover the text below each "Predict" and answer before reading on.

Conventions and model

The thermal energy is θ = kB T. Energies E are measured from the valley bottom and wave vectors from its centre. The valley has mass ml along its long axis z and mass mt across it, with ml > mt. The electrons are in thermal equilibrium and dilute enough for Boltzmann statistics, and the integrals over the valley run to infinite wave vector.

Electron capture in silicon is represented here by a model conduction band with such valleys. Its masses are assumed: ml = 0.92 m0 and mt = 0.19 m0, where m0 is the free-electron mass. The temperature is 300 K. The speeds and masses computed below are those of the model.

If the model has several valleys that differ by a rotation, one of them is enough. A rotation leaves |v| unchanged, so each valley has the same distribution of speeds.

Step 1. Make the ellipsoid a sphere

Define the quadratic form

γ = ħ²(kx² + ky²)/(2mt) + ħ²kz²/(2ml).

In a parabolic valley E = γ. Let us postpone that statement and require for now that E is an increasing function of γ alone. This will show which parts of the result need parabolicity.

Introduce a scaled vector s with components si = ħki/√(2mi), where mi is mt for x and y and ml for z. Then γ = s², and surfaces of constant energy are spheres in s. The velocity is the gradient of E with respect to ħk, so

vi = (dE/dγ) ħki/mi = (dE/dγ) √(2/mi) si.

Let μ be the cosine of the angle between s and the z axis. Adding the squares of the components gives

|v| = (dE/dγ) √(2γ/mt) √(1 − d²μ²), with d = √(1 − mt/ml).

Predict: the speed is now a function of γ times a function of μ. What does this do to the thermal average?

The Boltzmann factor depends on γ alone, and the volume element d³k is proportional to √γ dγ dμ dφ, where φ is the angle around the z axis. The average therefore splits into an angular factor and an energy factor:

v̄ = √(2/mt) · G · J.

The angular factor is

G = ∫₀¹ √(1 − d²μ²) dμ = ½ [√(mt/ml) + arcsin(d)/d].

The energy factor is J = N/D, with

N = ∫ γ (dE/dγ) exp(−E/θ) dγ = ∫ γ exp(−E/θ) dE,
D = ∫ √γ exp(−E/θ) dγ.

Both integrals run from zero to infinity. In N the slope dE/dγ has been absorbed by the change of variable from γ to E.

Step 2. Insert the parabola

This is where the assumption enters. Setting γ = E gives N = θ² and D = (√π/2) θ^(3/2), hence J = 2√(θ/π). The mean speed becomes

v̄ = G √(8θ/(π mt)) = √(8 kB T/(π mtc)),

and the thermal-velocity mass is

mtc = mt/G² = 4 mt / [√(mt/ml) + arcsin(d)/d]².

For the model, mtc = 0.267 m0 and v̄ = 2.08 × 10⁷ cm/s.

Predict: does the root-mean-square speed use the same mass?

It does not. The angular average of the squared factor is 1 − d²/3, and in the parabolic valley the mean of γ is 3θ/2. Therefore

⟨v²⟩ = (2/mt)(1 − d²/3)(3θ/2) = θ(2/mt + 1/ml) = 3θ/mc,

with the conductivity mass defined by 3/mc = 2/mt + 1/ml. The model has mc = 0.258 m0. It is smaller than mtc because the square of an average, G², is smaller than the average of the square, 1 − d²/3, when the quantity averaged varies.

The equation γ = E was used twice to obtain v̄. It fixed the speed of an electron of given energy, and it fixed how many states lie at that energy. The angular factor G did not use it.

Step 3. Let the valley bend

A k·p model shows how a bend can arise. Take one band-edge state at energy zero and three states at energy −Δ below it. Couple the upper state to each of the three by a term linear in k, of size √Δ si, and leave out all other k-dependent terms. The characteristic equation of this 4 × 4 matrix is

(E + Δ)² [E(E + Δ) − Δγ] = 0.

The upper band is the non-negative root of the bracket. Dividing by Δ and writing α = 1/Δ gives

E(1 + αE) = γ.

This is the dispersion used from here on. It depends on k through γ alone, so Step 1 applies without change. The parabola returns when α goes to zero. For the model we assume α = 0.5 per eV.

Predict: must the arcsine formula be derived afresh?

No. The bend changes J and leaves G as it was. The anisotropy and the bend contribute separate factors to v̄.

Differentiating the dispersion gives dγ = (1 + 2αE) dE, and so dE/dγ = 1/(1 + 2αE). Use the dimensionless energy x = E/θ and the dimensionless bend

a = αθ = α kB T.

The two integrals become

N = θ² ∫ x(1 + ax) e^(−x) dx,
D = θ^(3/2) ∫ √(x(1 + ax)) (1 + 2ax) e^(−x) dx.

Predict: which of them can be evaluated without expanding in a?

N can be, because its integrand is a polynomial times an exponential:

N = θ²(1 + 2a).

For D, expand to first order in a. The square root contributes ax/2 and the other bracket contributes 2ax, so the integrand is √x (1 + 5ax/2) e^(−x). The mean of x with weight √x e^(−x) is 3/2, and therefore

D = (√π/2) θ^(3/2) (1 + 15a/4).

Divide the two results and keep first order:

J = 2√(θ/π) (1 + 2a − 15a/4) = 2√(θ/π) (1 − 7a/4).

The corrected mean speed is

v̄ = √(8 kB T/(π mtc)) · (1 − (7/4) α kB T).

Step 4. Why the coefficient is not 3

There is a tempting shortcut, and it is worth trying before seeing where it fails. At a fixed energy and a fixed direction of s, the bend multiplies the speed by

√(1 + αE)/(1 + 2αE) = 1 − (3/2) αE to first order.

Predict: average this reduction over the parabolic distribution. What comes out?

The parabolic speed grows as √x and the density of states as √x, so the correction is averaged with weight x e^(−x). The mean of x with that weight is 2. The shortcut gives a relative change of −(3/2)·2a = −3a.

It has left out the second use of the parabola. The bend also multiplies the density of states by 1 + (5/2)αE, which gives energetic electrons more weight. This raises the speed-weighted integral by the fraction (5/2)·2a = 5a and the normalisation by the fraction (5/2)·(3/2)a = 15a/4. The net gain is 5a/4.

The total is −3a + 5a/4 = −7a/4, in agreement with Step 3. Each electron of given energy and direction is slower, while the population shifts towards higher energies, and the first effect is the larger one.

Step 5. Express the correction as a mass

Suppose we keep the formula v̄ = √(8 kB T/(π m)) and let the mass m absorb the correction.

Predict: does m rise or fall, and by what multiple of a?

The mass varies as the inverse square of the speed at fixed temperature, so it rises by twice the fraction by which the speed falls:

m = mtc (1 + (7/2) α kB T).

The thermal-velocity mass now depends on temperature, although ml, mt and α are constants.

The mass in the root-mean-square speed shifts by a different amount. The energy integral in the numerator of ⟨v²⟩ is now

∫ γ^(3/2) (dE/dγ) exp(−E/θ) dE.

To first order γ^(3/2)/(1 + 2αE) is E^(3/2)(1 − αE/2). The mean of x with weight x^(3/2) e^(−x) is 5/2, so this integral changes by the fraction −5a/4. Division by D contributes a further −15a/4. The sum is −5a, and the mass in ⟨v²⟩ = 3 kB T/m becomes

m = mc (1 + 5 α kB T).

To first order, the bend thus raises the root-mean-square mass by a larger fraction than the mean-speed mass: 5a against 7a/2.

Step 6. Put in the numbers

At 300 K the thermal energy is 25.9 meV, and the model has a = 0.0129.

Predict: mtc and mc differ by 3.22 percent of mc. Will the bend move the thermal-velocity mass by more or by less than the gap between mtc and mc?

It moves it by more. The mean speed falls by 2.26 percent, from 2.08 × 10⁷ to 2.04 × 10⁷ cm/s. The thermal-velocity mass rises by 4.52 percent, from 0.2666 m0 to 0.2787 m0. In this model, taking the valley as parabolic shifts the mass by more than confusing mtc with mc would.

The first-order result can be compared with the full ratio of integrals for the same dispersion. The factor multiplying the parabolic speed is

first order: 1 − 7a/4 = 0.97738
full integrals: 0.97792

The first-order formula gives these values at three temperatures:

T = 200 K: speed lower by 1.51 percent, mass 0.2747 m0
T = 300 K: speed lower by 2.26 percent, mass 0.2787 m0
T = 400 K: speed lower by 3.02 percent, mass 0.2827 m0

Step 7. Carry it to the defect

Take a made-up reading of the capture coefficient, c = 10⁻⁸ cm³/s at 300 K. The cross section follows from σ = c/v̄.

Predict: if the parabolic speed is used for a valley that bends, is the inferred σ too large or too small?

It is too small, because the parabolic speed in the denominator is too large. The parabolic speed gives σ = 4.799 × 10⁻¹⁶ cm², and the corrected speed gives σ = 4.910 × 10⁻¹⁶ cm². To first order the corrected value is larger by the fraction 7a/4.

There is also an effect on the temperature dependence. Let the true σ be constant and let c be analysed with the parabolic speed. The apparent cross section is

σapp = σ (1 − (7/4) α kB T).

It falls as the temperature rises, though nothing about the defect has changed. Between 200 K and 400 K the fall in the model is 1.53 percent.

The same effect appears in the local exponent of v̄ as a function of T. For the parabolic valley d(ln v̄)/d(ln T) = 1/2. With the bend it is, to first order,

d(ln v̄)/d(ln T) = 1/2 − (7/4) α kB T,

which equals 0.477 at 300 K.

Check yourself

Question 1. A second model has the same ml and mt and twice the α. What happens to the first-order fractional change of v̄?
Answer: it doubles, since it is −(7/4) α kB T.

Question 2. A third model has the same α and a spherical valley, ml = mt. What is the first-order fractional change now?
Answer: it is the same as in the prolate valley. In the limit d → 0 the factor G tends to 1 and mtc tends to mt, while J does not contain the mass ratio.

Question 3. Which premises carry the coefficient 7/4?
Answer: Boltzmann statistics in equilibrium, the dispersion E(1 + αE) = γ, integrals extended to infinite wave vector, and first order in α kB T. The use of v̄ for capture adds a defect at rest and a cross section independent of energy and direction.